\section*{Extruded metal thickness from internal oxidation of a dilute alloy}

\section*{Question}

I am stuck on a short exercise about internal oxidation. A zone $100\,\mu\mathrm{m}$ thick contains a solute at volume fraction $0.05$. The solute oxidises inside the metal with a local expansion ratio of $1.8$. I am asked for the equivalent thickness of metal extruded at the surface, under complete outward accommodation.

I have two candidate answers and trust neither. If I multiply everything, I get $0.05\times1.8\times100=9\,\mu\mathrm{m}$. If I let the whole zone expand by the ratio, it grows by $80\,\mu\mathrm{m}$, which seems absurd for so little solute. What does the expansion ratio apply to, what leaves the zone, and does it matter that solute can diffuse while the oxidation is going on?

\section*{Answer}

The ratio applies to the solute alone, and what leaves is solvent metal. Its volume equals the \emph{increase} in volume when solute becomes oxide. Your $9\,\mu\mathrm{m}$ is the whole volume of oxide per unit area, part of which fits into the space that the solute already occupied. Your $80\,\mu\mathrm{m}$ treats the entire alloy as if it were solute.

\subsection*{What the words mean}

Let $L$ be the distance from the original metal surface to the oxidation front, and $f$ the volume fraction of solute before oxidation. Define
\begin{equation}
R=\frac{\text{volume of oxide formed}}{\text{volume the consumed solute occupied in the alloy}} .
\end{equation}
The oxygen comes from outside, so its contribution to the oxide volume is included in $R$.

I read ``complete outward accommodation'' as follows. The zone keeps its thickness and its area, and the whole excess volume leaves through the outer surface as pure solvent metal. There are no pores and no stored elastic strain. For now I also assume that all the solute originally in the zone oxidises there and that none arrives from deeper in the alloy. Finally, the oxygen pressure is too low to oxidise the solvent, so the extruded material stays metallic.

``Equivalent thickness'' means the thickness $h$ of a dense, uniform layer with the same volume per unit area. Real extruded metal may form separate nodules. If these cover a fraction $a$ of the surface, their mean height is $h/a$.

\subsection*{The volume balance}

Volume per unit area is a length, so the contents of the zone can be listed as thicknesses. Before oxidation,
\begin{equation}
\text{solute}=fL,\qquad \text{metal}=(1-f)L .
\end{equation}
After oxidation the solute has been replaced by oxide of thickness $RfL$. The zone still has thickness $L$, so the metal remaining in it is
\begin{equation}
\text{metal left}=L-RfL .
\end{equation}
Solvent metal is neither created nor destroyed. What is missing from the zone must therefore be outside it:
\begin{align}
h&=(1-f)L-(L-RfL)\\
 &=L-fL-L+RfL\\
 &=f(R-1)L .
\label{eq:main}
\end{align}
The $-1$ is the space that the solute had already occupied. With your numbers,
\begin{equation}
h=0.05\times(1.8-1)\times100\,\mu\mathrm{m}=4\,\mu\mathrm{m}=0.004\,\mathrm{mm}.
\end{equation}

The full inventory shows where everything went. The zone starts with $5\,\mu\mathrm{m}$ of solute and $95\,\mu\mathrm{m}$ of metal. It ends with $9\,\mu\mathrm{m}$ of oxide and $91\,\mu\mathrm{m}$ of metal, which again makes $100\,\mu\mathrm{m}$. The missing $95-91=4\,\mu\mathrm{m}$ of metal lies on the surface.

\subsection*{How the metal reaches the surface}

Metal displaced at the front has to cross the part of the zone that is already oxidised. Suppose the front moves inward by $dx_f$. The solute in that slice had thickness $f\,dx_f$ and becomes oxide of thickness $Rf\,dx_f$, so the slice has a surplus $f(R-1)\,dx_f$. Each slice further out is already full. It must pass on as much metal as it receives, and the surplus reaches the surface undiminished:
\begin{equation}
dh=f(R-1)\,dx_f .
\end{equation}
Integrating from $x_f=0$ to $x_f=L$ gives Eq.~\eqref{eq:main} again. Following this transfer numerically through 100 slices, with your data, also gives $4.000\,\mu\mathrm{m}$. The balance does not identify the transport mechanism. It requires that the metal moves past the oxide particles, which stay in place, and that this transport keeps up with the oxidation. If the particles were carried outward with the metal, the surface would still rise by $4\,\mu\mathrm{m}$, but the zone would thicken to $104\,\mu\mathrm{m}$ and no separate layer of pure metal would form.

If the solute fraction depends on depth, the same integration gives
\begin{equation}
h=(R-1)\int_0^L f(x)\,dx ,
\end{equation}
so, without solute diffusion, only the mean solute fraction enters, as long as every slice has enough metal to give up.

\subsection*{Limits of the formula}

For $R=1$ the oxide fits exactly into the old solute volume and $h=0$. For $R<1$ the expression is negative. The zone then has a volume deficit, and the picture of extrusion no longer applies.

There is also an upper limit on $f$. Some metal must remain in the zone, so $(1-fR)L$ must be positive and
\begin{equation}
f<\frac1R=\frac1{1.8}\approx0.556 .
\end{equation}
Your value is far below this. The limit is purely geometric. It does not predict when a continuous external oxide layer replaces internal precipitation, because that also depends on how fast oxygen and solute are supplied.

If only a fraction $\lambda$ of the excess volume leaves outward, the extruded volume per unit original area is $\lambda f(R-1)L$. The rest must be taken up in some other way, for instance by sideways creep. The word ``complete'' in your exercise sets $\lambda=1$.

\subsection*{Which 100 micrometres?}

I took $100\,\mu\mathrm{m}$ as the thickness of the precipitate zone, without the extruded layer. The distance from the new outer surface to the front is then $L+h=104\,\mu\mathrm{m}$.

If someone had instead measured $100\,\mu\mathrm{m}$ from the new outer surface, the zone itself would be thinner. Call its thickness $L'$. Then
\begin{align}
L'+f(R-1)L'&=100\,\mu\mathrm{m},\\
L'&=\frac{100\,\mu\mathrm{m}}{1+0.04}=96.15\,\mu\mathrm{m},\\
h'&=0.04\,L'=3.85\,\mu\mathrm{m}.
\end{align}
Your exercise says that the zone itself contains the solute at volume fraction $0.05$. This supports the first reading, because the extruded layer contains no solute.

\subsection*{Does solute diffusion matter?}

It can. Oxidation removes dissolved solute at the front, so solute diffuses towards the front from the alloy beyond it. The zone then holds more oxide than its original solute could supply.

Let $c$ be the dissolved solute fraction divided by its original value $f$, and $D$ the solute diffusivity, taken as constant. Depth $x$ is measured from the original surface. Assume a parabolic front in a thick specimen,
\begin{equation}
x_f=2u\sqrt{Dt},
\end{equation}
with constant $u$, and look for a profile that depends only on $\eta=x/(2\sqrt{Dt})$. A prime means $d/d\eta$. Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$, the diffusion equation becomes
\begin{align}
\frac{\partial c}{\partial t}&=D\frac{\partial^2c}{\partial x^2},\\
-\frac{\eta}{2t}\,c'&=D\,\frac{c''}{4Dt},\\
c''+2\eta c'&=0 .
\end{align}
This is a first-order equation for $c'$, with solution $c'=A e^{-\eta^2}$. Dissolved solute vanishes at the front, $c(u)=0$, so
\begin{equation}
c(\eta)=A\int_u^\eta e^{-s^2}ds .
\end{equation}
Far ahead the alloy is unchanged, $c(\infty)=1$. Using $\int_u^\infty e^{-s^2}ds=\tfrac{\sqrt\pi}{2}\operatorname{erfc}u$,
\begin{equation}
A=\frac{2}{\sqrt\pi\,\operatorname{erfc}u},\qquad
c(\eta)=1-\frac{\operatorname{erfc}\eta}{\operatorname{erfc}u}.
\end{equation}

The solute volume reaching the front per unit area and time is
\begin{equation}
j=Df\left.\frac{\partial c}{\partial x}\right|_{x_f}
=\frac{Df\,c'(u)}{2\sqrt{Dt}} .
\end{equation}
The front advances at $dx_f/dt=u\sqrt{D/t}$. Because $c=0$ at the front, all the solute that is precipitated there arrives through this flux. Dividing flux by speed gives the solute volume precipitated per unit zone volume, which I write as $\alpha f$:
\begin{align}
\alpha f&=\frac{Df\,c'(u)}{2\sqrt{Dt}}\;\frac{1}{u}\sqrt{\frac tD}
=\frac{f\,c'(u)}{2u},\\
\alpha&=\frac{e^{-u^2}}{\sqrt\pi\,u\operatorname{erfc}u} .
\label{eq:alpha}
\end{align}
This is constant in time, so the oxide fraction is uniform through the zone.

A solute balance gives the same result. The solute missing ahead of the front must equal the surplus in the zone. In units of $2f\sqrt{Dt}$ this reads
\begin{align}
(\alpha-1)u&=\int_u^\infty(1-c)\,d\eta
=\frac1{\operatorname{erfc}u}\int_u^\infty\operatorname{erfc}\eta\,d\eta\\
&=\frac{e^{-u^2}/\sqrt\pi-u\operatorname{erfc}u}{\operatorname{erfc}u},
\end{align}
where the last step is an integration by parts. Dividing by $u$ and adding $1$ recovers Eq.~\eqref{eq:alpha}.

If solute and solvent exchange places volume for volume during this diffusion, the solute oxidised in the zone is $\alpha fL$ instead of $fL$, and
\begin{equation}
h_\alpha=\alpha f(R-1)L .
\end{equation}
For large $u$ the front outruns the solute. Then $\operatorname{erfc}u\approx e^{-u^2}/(\sqrt\pi u)$, so $\alpha\to1$ and the simple answer returns. For small $u$, $\alpha\approx1/(\sqrt\pi u)$ becomes large. The metal left in the zone is now $(1-\alpha fR)L$, so the geometric condition tightens to $\alpha fR<1$.

\subsection*{Comparison with a real alloy}

A dilute nickel--aluminium alloy forming internal alumina near $1000\,^\circ\mathrm{C}$ is a suitable case. The material values here are rough. Alumina occupies about $13\,\mathrm{cm^3}$ per mole of Al, and dissolved aluminium about $7.5\,\mathrm{cm^3/mol}$, so $R\approx13/7.5=1.73$, close to your $1.8$. With nickel at $6.6\,\mathrm{cm^3/mol}$, $f=0.05$ corresponds to about 4 atomic per cent Al. For $D\approx2\times10^{-11}\,\mathrm{cm^2/s}$ and an assumed time of $300\,\mathrm{h}$ for the front to reach $100\,\mu\mathrm{m}$, $2\sqrt{Dt}=93\,\mu\mathrm{m}$. Hence $u=100/93.0\approx1.08$ and $\alpha\approx1.29$, roughly 30\% above the simple answer. With your $R=1.8$ the extruded thickness rises from $4$ to about $5.1\,\mu\mathrm{m}$; with $R=1.73$ it rises from $3.7$ to about $4.7\,\mu\mathrm{m}$. With these inputs, neglecting solute supply is a poor approximation. The conclusion depends on the diffusivity: a value ten times smaller, with the same depth and time, would reduce the correction to about 4\%. It depends in the same way on the assumed time, because only the product $Dt$ enters $u$: a front that reaches $100\,\mu\mathrm{m}$ in $30\,\mathrm{h}$ also gives about 4\%. That time is set by the oxygen supply, which can be faster than lattice diffusion when oxygen moves along the alumina--metal interfaces. The oxygen pressure must also stay below that needed to form NiO; otherwise the extruded nickel can itself oxidise. This alone does not guarantee alumina. Somewhat below the NiO pressure the spinel NiAl$_2$O$_4$ is stable and can form in the outer part of the zone. It takes up nickel as well, and its excess volume per mole of Al, about $(39.2-2\times7.5-6.6)/2=8.8\,\mathrm{cm^3}$, is some 60\% larger than the $13-7.5=5.5\,\mathrm{cm^3}$ of alumina. The numbers here apply only where the precipitate is alumina.

The uncertainty in $R$ matters more than it first appears, because $h$ depends on $R-1$. Going from $1.8$ to $1.73$ lowers $R$ by 4\% but lowers $h$ by about 9\%.

Elastic storage is much smaller. To estimate its scale, imagine material of unstressed thickness $L+s$ squeezed into thickness $L$ by a uniform pressure $p$, at fixed area. Then
\begin{equation}
(L+s)\left(1-\frac pK\right)=L
\quad\Rightarrow\quad s\approx\frac{Lp}{K}
\end{equation}
for $p\ll K$, where $K$ is the bulk modulus. Suppose the hot metal sustains roughly $p=0.1\,\mathrm{GPa}$ throughout the zone, with $K=150\,\mathrm{GPa}$. Then $s\approx0.07\,\mu\mathrm{m}$, under 2\% of $h$. Holding back the whole expansion would require $s=f(R-1)L$, and hence
\begin{equation}
p\approx Kf(R-1)=150\times0.04\,\mathrm{GPa}=6\,\mathrm{GPa},
\end{equation}
or $5.8\,\mathrm{GPa}$ from the equation above without linearising, about sixty times the assumed pressure. A free outer surface carries no normal pressure, so this is not a model of the actual stresses in the zone. It shows only that stresses of order $0.1\,\mathrm{GPa}$ can store no more than a small part of the excess volume elastically.

\subsection*{What to write for the exercise}

The exercise gives no diffusivity or time, so its $0.05$ has to be taken as the solute that oxidises in the zone. The answer is $h=4\,\mu\mathrm{m}$. If $0.05$ was obtained from the amount of oxide actually found in the zone, any enrichment is already included, and $\alpha$ must not be applied a second time. If it is the composition of the original alloy, $4\,\mu\mathrm{m}$ holds when solute supply from below is negligible. The intermediate values are listed in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
GIVEN DATA AND MAIN RESULT
zone thickness L = 100 micrometre
solute volume fraction f = 0.05
expansion ratio R = 1.8
solute before oxidation = 5.00 micrometre
metal before oxidation = 95.00 micrometre
oxide after oxidation = 9.00 micrometre
metal left in zone = 91.00 micrometre
extruded thickness, formula = 4.000 micrometre
extruded thickness, simulation = 4.000 micrometre
extruded thickness = 0.0040 mm
new surface to front = 104.00 micrometre
largest allowed solute fraction = 0.556
IF 100 MICROMETRE INCLUDES THE EXTRUDED LAYER
precipitate zone = 96.15 micrometre
extruded thickness = 3.85 micrometre
ROUGH Ni-Al REGIME CHECK
oxide volume = 13 cm3 per mol Al
dissolved Al volume = 7.5 cm3/mol
Ni volume = 6.6 cm3/mol
expansion ratio from these = 1.73
aluminium content = 4.4 atomic percent
NEGLECTED EFFECT: SOLUTE ENRICHMENT (ROUGH INPUTS)
solute diffusivity = 2e-11 cm2/s
exposure time = 300 h
diffusion length 2 sqrt(Dt) = 93.0 micrometre
u = L / (2 sqrt(Dt)) = 1.076
enrichment factor, formula = 1.286
enrichment factor, integration = 1.286
extruded thickness with enrichment = 5.14 micrometre
NEGLECTED EFFECT: ELASTIC STORAGE (ROUGH INPUTS)
pressure = 0.1 GPa
bulk modulus = 150 GPa
thickness held back = 0.067 micrometre
pressure to hold all expansion = 6.0 GPa
\end{verbatim}
